Brinkman-Rice transition of a half-filled donor band

**1. The situation**

A shallow donor in silicon binds one electron in an orbital a nanometre or two in radius. When donors are brought closer, the electrons can hop between them and the donor levels spread into an impurity band. With one electron per donor this band is half full, and band theory predicts a metal at every density. Yet a second electron on a donor costs a Coulomb energy U. When hopping is weak, electrons should avoid this cost by staying one to a donor.

The simplest model with both tendencies is the Hubbard model,

H = −t Σ_⟨ij⟩σ (c†_iσ c_jσ + h.c.) + U Σ_i n_i↑ n_i↓.

The L donors form a lattice with one orbital per site and L electrons, half of each spin. The band is symmetric about zero energy. We look for a state without magnetic or charge order, so ⟨n_iσ⟩ = 1/2.

Let e₀ < 0 be the kinetic energy per site at U = 0, with both spins counted. In the Gutzwiller approximation the metal ends at

U_c = 8|e₀|.

If e₀ were defined for one spin, the factor would be 16. The result belongs to this approximation and to the state without order; section 6 shows what is lost.

**2. The trial state**

Let |Φ⟩ be a Slater determinant of Bloch waves. In it the two spins are independent, so a site is empty, singly occupied with spin up, singly occupied with spin down, or doubly occupied, each with probability 1/4. To change these weights, take

|Ψ⟩ = Π_i P_i |Φ⟩,

where P_i multiplies an empty or doubly occupied site by λ_d and a singly occupied site by λ₁.

With L electrons on L sites, D double occupancies imply D empty sites and L − 2D single ones. The total weight is

λ_d^(2D) λ₁^(L−2D) = λ₁^L g^D, g = (λ_d/λ₁)².

This is Gutzwiller's state, in which each double occupancy carries a factor g.

Normalize each P_i in |Φ⟩ and call d the probability of double occupancy:

⟨P_i²⟩₀ = (2λ_d² + 2λ₁²)/4 = 1, d = λ_d²/4.

Hence

λ_d² = 4d, λ₁² = 2 − 4d.

The second relation for d ignores the influence of other sites, which we now examine.

**3. The hopping factor**

The product (n↑ − 1/2)(n↓ − 1/2) equals +1/4 on empty and double sites and −1/4 on single ones. Therefore

P_i² = 1 + x (n_i↑ − 1/2)(n_i↓ − 1/2), x = 16d − 4.

As a check, a double site gives 1 + x/4 = 4d and a single site gives 1 − x/4 = 2 − 4d.

Expectation values in |Φ⟩ factor into elements p_ij = ⟨c†_iσ c_jσ⟩₀. Since ⟨n_iσ − 1/2⟩₀ = 0, an x term cannot be contracted within its own site. Each of its two spin factors must be tied to other sites by two elements p. In the norm, the first correction from a pair of sites is

x² (−p_ij²)(−p_ij²) = x² p_ij⁴.

The elements p are limited in size. The one-particle density matrix of a determinant equals its own square, so Σ_j |p_ij|² = p_ii = 1/2. Removing the term j = i, which is 1/4, leaves

Σ_(j≠i) |p_ij|² = 1/4.

For Z equivalent neighbours, |p| is at most 1/(2√Z). The Gutzwiller approximation keeps the leading order in p.

Now consider adding an up electron to site i. If no down electron is present, the site goes from empty to single, and the two projectors give λ₁λ_d. If one is present, the site goes from single to double, and they give λ_dλ₁. The factor is the same, so

P_i c†_i↑ P_i = λ_d λ₁ c†_i↑.

The same holds for removal at site j. For i ≠ j this gives

⟨c†_iσ c_jσ⟩ = q p_ij,

q = λ_d² λ₁² = 4d(2 − 4d) = 8d(1 − 2d).

At d = 1/4 the state is uncorrelated and q = 1. At d = 0 nothing can move, because every hop at half filling creates a double occupancy, and q = 0.

This factor was tested by complete traces over four projected sites at d = 0.05, with elements p up to 0.16. The hopping differed from q p_ij by −1.5 %. Halving all p reduced this to −0.10 %, and halving again to −0.006 %, so the correction falls as the fourth power of p. In a large lattice many such corrections add up, and the approximation drops them all.

**4. Minimizing the energy**

Every hopping term is multiplied by q. At given d the lowest energy is thus reached when |Φ⟩ is the ordinary Fermi sea, and the energy per site is

E(d) = −|e₀| · 8d(1 − 2d) + U d.

With U_c = 8|e₀| the terms collect into

E(d) = (U − U_c) d + 2U_c d².

For U < U_c the slope at d = 0 is negative, and the minimum follows from

U − U_c + 4U_c d = 0.

Writing u = U/U_c,

d = (1 − u)/4.

Insert this in q:

q = 8 · (1 − u)/4 · [1 − (1 − u)/2] = 2(1 − u)(1 + u)/2 = 1 − u².

Insert it in E:

E = −U_c(1 − u)²/4 + U_c(1 − u)²/8 = −U_c(1 − u)²/8 = −|e₀|(1 − u)².

For U ≥ U_c both terms of E(d) are non-negative, so the minimum lies at d = 0, with q = 0 and E = 0.

For small U the energy is −|e₀| + U/4, the first-order result with a quarter of the sites doubly occupied. At U_c the energy and its slope dE/dU = d are continuous, while the second derivative jumps from −1/(4U_c) to zero. The transition is continuous.

The shape of the band enters through e₀ alone. For a constant density of states 1/W per spin between −W/2 and W/2,

e₀ = 2 ∫ ε dε/W (from −W/2 to 0) = −W/4,

so U_c = 2W. For the simple cubic lattice, ε_k = −2t(cos k_x + cos k_y + cos k_z) in units of the inverse spacing. The band is symmetric, so |e₀| is the mean of |ε_k|. With |ε| = (2/π)∫₀^∞ (1 − cos εy)/y² dy and the mean of cos(ε_k y) equal to J₀(2ty)³,

|e₀| = (2/π) ∫₀^∞ [1 − J₀(2ty)³]/y² dy = 2.005 t.

Hence U_c = 16.04 t, or 1.34 times the width W = 12t. The neighbour element follows from |e₀| = 12 t p, with six neighbours and two spins, and is p = 0.167.

**5. The effective mass**

Move one electron from an occupied Bloch state to an empty one of the same spin, raising the bare band energy by Δε. Bloch waves have uniform density, so ⟨n_iσ⟩ stays 1/2 and the formulas above still apply, with e₀ replaced by e₀ + Δε/L. The total energy is

E_tot = L min_d [q(d)(e₀ + Δε/L) + U d].

The minimum is stationary in d, so the readjustment of d changes the energy per site only at order 1/L², and the total energy at order 1/L. In a large lattice this vanishes, which leaves

ΔE_tot = q Δε.

All excitation energies near the Fermi surface shrink by q. The band keeps its shape and loses curvature, so

m*/m = 1/q = 1/(1 − u²).

Close to the transition 1 − u² ≈ 2(1 − u), and the mass diverges as 1/[2(1 − u)]. In a numerical minimization for 10⁴ sites at u = 0.8, with Δε = t, the excitation energy was 0.360 t, as the formula requires.

The momentum distribution contains the same factor. Its on-site part is 1/2 and its inter-site part is multiplied by q:

n_k = 1/2 + q(n_k⁰ − 1/2).

Since n_k⁰ drops from 1 to 0 at the Fermi surface, n_k drops by q. The metal disappears because its Fermi step closes and its carriers become infinitely heavy; the number of carriers does not go to zero.

**6. What the approximation loses**

An insulator with d = 0 and E = 0 has no virtual hopping. The origin of this defect shows in the relation between d and g. From g = 4d/(2 − 4d),

d = g/[2(1 + g)],

which is linear in g for small g. Consider instead a finite cluster with exact projection. States with one double occupancy have amplitude g relative to those with none, hence probability of order g². Hopping connects the two groups, so for small g

E ≈ −A g + B U g²,

where A is proportional to t. If A > 0, the minimum is −A²/(4BU), which is negative for any large U and of order t²/U. It comes from hops that create a doubly occupied site next to an empty one and remove the pair again.

A ring of six sites confirms this. The computed power of g in d is 2.000. At U = 1.2 × 8|e₀| the projected state has d = 0.015 and E = −0.163 t per site, where the Gutzwiller approximation gives zero for both.

In the cubic lattice, antiferromagnetic order gains energy of this kind. Take a determinant with staggered field Δ and staggered moment m = (n↑ − n↓)/2 on one sublattice. Its energy per site is

E = −⟨ε²/w⟩ + U(1/4 − m²), w = √(ε² + Δ²), m = ⟨Δ/w⟩/2,

with averages over the band. For large Δ, using ⟨ε²⟩ = 6t²,

E ≈ −6t²/Δ + 6U t²/(4Δ²).

The minimum is at Δ = U/2 and equals −6t²/U. Near and above U_c this lies below the Gutzwiller energy, which vanishes there. The transition therefore describes a state in which order is suppressed, and on an ideal cubic lattice it is not the ground-state transition.

**7. Donors in silicon**

Take a binding energy of 45 meV and a relative permittivity of 11.7, roughly the values for phosphorus in silicon, and a hydrogen-like orbital. The effective hartree is twice the binding energy, 90 meV, and the orbital radius is a = 1.37 nm. Lengths are now in units of a and energies in effective hartrees.

The charge of the orbital within radius r is Q(r) = 1 − e^(−2r)(1 + 2r + 2r²). The repulsion of two electrons in it is

U = 2 ∫₀^∞ 4r e^(−2r) Q(r) dr = 8[1/4 − 1/16 − 1/16 − 3/64] = 5/8,

or 56.25 meV.

For two donors at distance s = R/a, three integrals are needed: the overlap S, the attraction j of one orbital's charge to the other ion, and the same attraction k for the overlap charge. In elliptic coordinates r_a = s(ξ + η)/2 and r_b = s(ξ − η)/2 the first and third become

S = (s³/4) ∫₁^∞ e^(−sξ)(2ξ² − 2/3) dξ = e^(−s)(1 + s + s²/3),

k = (s²/2) ∫₁^∞ 2ξ e^(−sξ) dξ = e^(−s)(1 + s).

The second is the charge inside s divided by s, plus the potential of the shells outside:

j = Q(s)/s + e^(−2s)(1 + 2s) = 1/s − e^(−2s)(1 + 1/s).

The even and odd combinations have energies −1/2 − (j ± k)/(1 ± S). Half their difference is the hopping,

t = (k − jS)/(1 − S²).

The transition requires 16.04 t = 56.25 meV, or t = 3.51 meV. This occurs at R = 5.77 nm = 4.22 a. One donor per cube of side R gives a critical density of 5.2×10¹⁸ cm⁻³, and a n_c^(1/3) = 0.237.

At 6×10¹⁸ cm⁻³ the spacing is 5.50 nm and t = 4.06 meV. Then

|e₀| = 2.005 × 4.064 = 8.15 meV, U_c = 65.2 meV, u = 56.25/65.18 = 0.863,

d = (1 − 0.863)/4 = 0.034, q = 1 − 0.863² = 0.255, m*/m = 3.9.

The band narrows from 48.8 to 12.5 meV. At 5.5×10¹⁸ cm⁻³ the mass ratio is 9.1, at 8×10¹⁸ cm⁻³ it is 1.8, and at 4×10¹⁸ cm⁻³ the model is insulating. Between 4 and 8×10¹⁸ cm⁻³ the hopping t only doubles, from 2.6 to 5.3 meV. The mass changes much faster because it diverges at the transition.

For the same reason the mass is sensitive to hops beyond nearest neighbours, which this example leaves out. At 6×10¹⁸ cm⁻³ the pair formula makes the hopping to second neighbours 0.27 times that to first neighbours. Including all hops up to three lattice spacings raises the critical density by only about 4 %, to 5.4×10¹⁸ cm⁻³, but it raises the mass ratio from 3.9 to about 5.5 at 6×10¹⁸ cm⁻³, and from 9.1 to more than 30 at 5.5×10¹⁸ cm⁻³, close to the shifted transition.

The pair formula has errors of its own, because it keeps the orbital of an isolated donor. If the orbitals of the one-electron pair may relax, t at 6×10¹⁸ cm⁻³ rises from 4.06 to 4.44 meV. With nearest-neighbour hops only, the critical density then falls from 5.2 to 4.8×10¹⁸ cm⁻³, and the mass ratio at 6×10¹⁸ cm⁻³ falls from 3.9 to 2.7. The formula also leaves out the second electron of the pair, which in the unrelaxed orbitals raises the hopping by about 14 %. Finally, the Hubbard model needs orthogonal orbitals, while at this density each donor orbital overlaps by 0.19 with each of its six neighbours. Symmetric orthogonalization in a 3×3×3 cluster of neutral donors gives U of about 61 meV and a mean-field hopping of about 4.4 meV for the central site, the other electrons included. Both are 8 to 9 % above the values used here, so u stays near 0.86. The mass ratios in this section therefore illustrate how the theory works and are not predictions for silicon.

**8. How far the model reaches**

The measured transition in phosphorus-doped silicon lies at roughly 4×10¹⁸ cm⁻³. The model gives the right order of magnitude, but the following corrections are too large for the agreement to confirm the mechanism.

Real donors sit at random. At 6×10¹⁸ cm⁻³ a quarter of them have a neighbour within 2.25 nm and three quarters within 3.81 nm. The pair formula gives t = 22.9 and 10.1 meV at these distances, against 4.1 meV on the lattice. No single t describes such a system, and disorder can itself localize electrons.

The orbital of a doubly occupied donor expands. Scaling a computed hydride ion, with energy −0.527 hartree, gives U = (−0.527 + 1) × 90 = 42.6 meV. Enlarging the basis changed the ion's energy by 0.0006 hartree, and the converged energy, −0.5277 hartree, lies a further 0.0006 hartree lower and gives U = 42.5 meV; the density below is unchanged to the digits shown. With t held fixed as a function of spacing, the critical density falls by 22 % to 4.1×10¹⁸ cm⁻³. Repulsion between neighbours, 22 meV, also lowers the cost of an adjacent double-empty pair.

The mass in silicon is anisotropic. A variational orbital with masses of roughly 0.19 and 0.92 electron masses has radii of 2.44 and 1.40 nm, and its tails at 5.50 nm differ by a factor of 5.4 between the axes. It binds by only 30 meV, so the 45 meV used above includes an attraction near the donor core that this orbital lacks. If the geometric mean radius, 2.0 nm, is put into a n_c^(1/3) = 0.237, the critical density drops to about 1.6×10¹⁸ cm⁻³, a factor of three. The valley-orbit splitting, roughly 12 meV, is smaller than half the bare band width, 24 meV, so one orbital per donor is a poor restriction.

Order matters too. At 6×10¹⁸ cm⁻³ the antiferromagnetic determinant has energy −1.69 meV per site, against −0.15 meV for the Gutzwiller metal. On the ideal lattice the metal would already be unstable at this density.

Finally, the theory is for zero temperature. At 4 K the thermal energy is 0.35 meV, far below the narrowed width of 12.5 meV, but the width is not the strictest measure. The state with d = 0 has energy zero and a free spin on each site, so its entropy k ln 2 lowers its free energy by 0.24 meV per site at 4 K. The metal at 6×10¹⁸ cm⁻³ lies only 0.15 meV below zero, so the two states already compete at 4 K. The zero-temperature formulas need temperatures well below about 3 K at this density, and lower still near the transition, where the energy of the metal vanishes as (1 − u)². At 300 K the thermal energy is 26 meV, twice the narrowed width in the main example, and the heavy-carrier state described here has no meaning. The numerical output below lists most of the values used.

Computed values

```
Hopping-factor correction, four sites, full p: -1.47e-02
Same with p halved, quartered: -9.93e-04, -6.31e-05
Measured order of the correction in p: 3.976
Uc/|e0| from computed hopping factor: 7.99998
Excitation energy ratio at U/Uc=0.8: 0.3600
|e0|/t simple cubic, Bessel integral: 2.00484
|e0|/t k mesh 30, 60 points: 2.00485, 2.00484
Uc/t simple cubic: 16.039
Neighbour density-matrix element p: 0.1671
Ring at U=1.2*8|e0|: energy/site -0.1632 t, d 0.01497
Ring: power of g in d at small g: 2.000
Donor binding energy (rough input): 45 meV
Relative permittivity (rough input): 11.7
Donor radius: 1.367 nm
On-site repulsion U: 56.25 meV
Critical spacing: 5.770 nm = 4.220 radii
Critical density: 5.204e+18 cm^-3
Radius times cube root of critical density: 0.2370
Rows: density cm^-3, R nm, t meV, Uc meV, U/Uc, d, q, m*/m
4.0e+18 6.300 2.608 41.83 1.3448 0.0000 0.0000 insulator
5.5e+18 5.665 3.718 59.62 0.9434 0.0141 0.1100 9.09
6.0e+18 5.503 4.064 65.18 0.8629 0.0343 0.2553 3.92
8.0e+18 5.000 5.344 85.71 0.6563 0.0859 0.5693 1.76
Main case density: 6.0e+18 cm^-3; |e0|: 8.148 meV
Bare and narrowed band width: 48.77, 12.45 meV
Paramagnetic Gutzwiller energy per site: -0.153 meV
Antiferromagnetic Hartree-Fock energy per site: -1.688 meV
Hydride full-CI energy, triple, quadruple zeta: -0.52656, -0.52714 hartree
Basis shift of hydride energy: -0.00058 hartree
U with relaxed doubly occupied donor: 42.56 meV
Critical density with relaxed U: 4.059e+18 cm^-3
Random donors, neighbour distance quartiles: 2.25, 3.81 nm
Hopping at these distances: 22.88, 10.07 meV
Neighbour Coulomb repulsion: 22.36 meV
Neighbour orbital overlap: 0.1863
Transverse, longitudinal mass (rough inputs): 0.19, 0.92 electron masses
Anisotropic donor radii, long and short: 2.44, 1.40 nm
Anisotropic donor binding energy: 29.61 meV
Ratio of envelope tails at R, long to short axis: 5.37
Valley-orbit splitting (rough input): 12 meV
Thermal energy at 4 K, 300 K: 0.345, 25.85 meV
```
